# Longest lateral potential decay length in a symmetric double-gate silicon film: a program that tests the result

```python
# RESULT UNDER TEST: in a symmetric gate/oxide/silicon/oxide/gate stack the
# slowest lateral decay exp(-x/lam) of a potential perturbation has k = 1/lam
# given by the lowest root of tan(k a) tan(k t) = eps_ox/eps_si.
# a: half the silicon thickness, t: thickness of each oxide, h = a + t,
# es, eo: relative permittivities of silicon and oxide, y: depth from midplane,
# x: distance along the channel, kappa2: squared inverse screening length.
# Lengths are in nm, energies in eV, unless a name says otherwise.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

a, t, es, eo = 5.0, 1.0, 11.7, 3.9
h = a + t
L, drain_step, offset, T = 25.0, 0.5, 0.4, 300.0


def even_match(k, a, t, es, eo):
    return eo*np.cos(k*a)*np.cos(k*t) - es*np.sin(k*a)*np.sin(k*t)


def odd_match(k, a, t, es, eo):
    return eo*np.sin(k*a)*np.cos(k*t) + es*np.cos(k*a)*np.sin(k*t)


def roots(match, a, t, es, eo, kmax=6.0):
    grid = np.linspace(1e-4, kmax, 12000)
    val = match(grid, a, t, es, eo)
    hits = np.where(val[:-1]*val[1:] < 0)[0]
    return np.array([brentq(match, grid[i], grid[i+1],
                            args=(a, t, es, eo), xtol=1e-14) for i in hits])


def transverse_matrices(a, t, es, eo, d, kappa2=0.0):
    """Finite-volume stiffness (diagonal, off-diagonal) and weight."""
    cells = int(round(2*(a + t)/d))
    mid = -(a + t) + (np.arange(cells) + 0.5)*d
    silicon = np.abs(mid) < a
    eps = np.where(silicon, es, eo)
    screen = np.where(silicon, es*kappa2, 0.0)
    diag = (eps[:-1] + eps[1:])/d**2 + (screen[:-1] + screen[1:])/2
    return diag, -eps[1:-1]/d**2, (eps[:-1] + eps[1:])/2


def grid_modes(a, t, es, eo, count, d=0.01, kappa2=0.0):
    diag, off, weight = transverse_matrices(a, t, es, eo, d, kappa2)
    val, vec = eigh_tridiagonal(diag/weight,
                                off/np.sqrt(weight[:-1]*weight[1:]),
                                select='i', select_range=(0, count - 1))
    return np.sqrt(val), vec/np.sqrt(weight)[:, None]


# Modes from matching, compared with diagonalization
k_even = roots(even_match, a, t, es, eo)
k_odd = roots(odd_match, a, t, es, eo)
k1 = k_even[0]
lam1 = 1/k1
k_grid, u_grid = grid_modes(a, t, es, eo, 6)
k_all = np.sort(np.concatenate([k_even, k_odd]))
assert np.allclose(k_grid, k_all[:6], rtol=2e-4)
assert np.all(u_grid[:, 0]*u_grid[len(u_grid)//2, 0] > 0)
assert abs(k_grid[0] - k1) < 1e-5*k1
assert k1 < np.pi/(2*max(a, t)) < k_odd[0]
# A second stack: thick high-permittivity insulator on a thin film
other = (2.0, 3.0, 11.7, 22.0)
k_other = np.sort(np.concatenate([roots(even_match, *other),
                                  roots(odd_match, *other)]))
assert np.allclose(grid_modes(*other, 4)[0], k_other[:4], rtol=2e-4)
assert k_other[0] == roots(even_match, *other)[0]
# Limits of equal permittivities and of vanishing oxide
lam_equal = 1/roots(even_match, a, t, es, es)[0]
assert abs(lam_equal - 2*h/np.pi) < 1e-9
lam_no_oxide = 1/roots(even_match, a, 1e-6, es, eo)[0]
assert abs(lam_no_oxide - 2*a/np.pi) < 1e-4


def mode(y, k):
    y = abs(y)
    if y < a:
        return np.cos(k*y)
    return np.cos(k*a)/np.sin(k*t)*np.sin(k*(h - y))


def weighted_integral(f):
    return 2*(es*quad(f, 0, a, epsabs=1e-12)[0]
              + eo*quad(f, a, h, epsabs=1e-12)[0])


def face(y):
    return min(1.0, (h - abs(y))/t)


def norm(k):
    return es*a + eo*(np.cos(k*a)/np.sin(k*t))**2*t


def amplitude(k):
    return 2*eo*np.cos(k*a)/(k**2*t*norm(k))


# Orthogonality, norm and amplitude from their defining integrals
k2 = k_even[1]
assert abs(weighted_integral(lambda y: mode(y, k1)*mode(y, k2))) < 1e-8
for k in k_even[:3]:
    n_def = weighted_integral(lambda y: mode(y, k)**2)
    c_def = weighted_integral(lambda y: face(y)*mode(y, k))/n_def
    assert abs(n_def/norm(k) - 1) < 1e-8
    assert abs(c_def/amplitude(k) - 1) < 1e-8

# Trial-function bound and midplane parabolic estimate
alpha = eo/(2*es*a*t + eo*a**2)
s = 1 - alpha*a**2
top = es*4*alpha**2*a**3/3 + eo*s**2/t
bottom = es*(a - 2*alpha*a**3/3 + alpha**2*a**5/5) + eo*s**2*t/3
lam_bound = np.sqrt(bottom/top)


def trial(y):
    return 1 - alpha*y**2 if y < a else s*(h - y)/t


def trial_slope(y):
    return -2*alpha*y if y < a else -s/t


quotient = (weighted_integral(lambda y: trial_slope(y)**2)
            / weighted_integral(lambda y: trial(y)**2))
assert abs(quotient*lam_bound**2 - 1) < 1e-8
assert lam_bound < lam1
lam_parabola = np.sqrt(es*a*t/eo + a**2/2)
assert abs(2*alpha*lam_parabola**2 - 1) < 1e-12
assert lam_parabola > lam1

# Full two-dimensional Laplace solution of the finite channel
d = 0.1
diag, off, weight = transverse_matrices(a, t, es, eo, d)
nx, ny = int(round(L/d)) - 1, len(diag)
Ky = diags([off, diag, off], [-1, 0, 1])
Dx = diags([-np.ones(nx-1), 2*np.ones(nx), -np.ones(nx-1)], [-1, 0, 1])/d**2
A = (kron(identity(nx), Ky) + kron(Dx, diags([weight], [0]))).tocsc()
y_nodes = -h + d*np.arange(1, ny + 1)
rhs = np.zeros((nx, ny))
rhs[-1] = weight*np.array([face(y) for y in y_nodes])/d**2
phi = spsolve(A, rhs.ravel()).reshape(nx, ny)
midplane = np.concatenate([[0.0], phi[:, ny//2], [1.0]])


def at(x):
    return midplane[int(round(x/d))]


# For a single sinh(k x), the symmetric average returns cosh(k*4 nm)
lam_2d = 4/np.arccosh((at(12) + at(4))/(2*at(8)))
assert abs(lam_2d/lam1 - 1) < 2e-3


def response(x, ks):
    return sum(amplitude(k)*np.sinh(k*x)/np.sinh(k*L) for k in ks)


for x in (5.0, 12.5, 20.0):
    assert abs(response(x, k_even)/at(x) - 1) < 2e-3
one_mode = response(L/2, k_even[:1])

# Electron screening in silicon
e2 = sc.e/(4*np.pi*sc.epsilon_0)*1e9       # Gaussian e squared, eV nm
kT = sc.k*T/sc.e


def kappa_squared(n_cm3, temperature=T):
    return 4*np.pi*e2*n_cm3*1e-21/(es*sc.k*temperature/sc.e)


def screened_k(kappa2):
    def match(k):
        q = np.sqrt(max(k*k - kappa2, 0.0))
        return (es*q*np.sin(q*a)*np.sin(k*t)
                - eo*k*np.cos(q*a)*np.cos(k*t))
    low = np.sqrt(kappa2) + 1e-9
    high = np.sqrt(kappa2 + (np.pi/(2*a))**2)
    return brentq(match, low, high, xtol=1e-14)


densities = (1e16, 1e17, 1e18)
for n in densities:
    kap = kappa_squared(n)
    assert abs(grid_modes(a, t, es, eo, 1, kappa2=kap)[0][0]
               / screened_k(kap) - 1) < 1e-4
share = es*(a + np.sin(2*k1*a)/(2*k1))/norm(k1)
small = 1e-5
assert abs((screened_k(small)**2 - k1**2)/small - share) < 1e-3

# Other neglected effects; masses in units of the free-electron mass
ml, mt, m_ox, barrier = 0.92, 0.19, 0.4, 3.1
md = (ml*mt**2)**(1/3)
Nc = 12*(md*sc.m_e*sc.k*T/(2*np.pi*sc.hbar**2))**1.5*1e-6
level_l, level_t = [(sc.hbar*np.pi/(2*a*1e-9))**2/(2*m*sc.m_e)/sc.e
                    for m in (ml, mt)]
decay_ox = np.sqrt(2*m_ox*sc.m_e*barrier*sc.e)/sc.hbar*1e-9
transmission = np.exp(-2*decay_ox*t)
speed = np.sqrt(8*sc.k*T/(np.pi*ml*sc.m_e))*100
leakage = sc.e*1e17*speed/4*transmission
lam_thick = 1/roots(even_match, a, t + 0.1, es, eo)[0]
field_step = drain_step/t*10
field_total = (drain_step + offset)/t*10


def product(lam):
    return np.tan(a/lam)*np.tan(t/lam)


assert product(4.92) < eo/es < product(4.91)

print(f"silicon thickness = {2*a:.1f} nm; each oxide = {t:.1f} nm")
print(f"eps_si = {es:.1f}; eps_ox = {eo:.1f}; ratio ox/si = {eo/es:.5f}")
print(f"tan*tan at lambda 4.91 nm = {product(4.91):.5f}")
print(f"tan*tan at lambda 4.92 nm = {product(4.92):.5f}")
print(f"k1 = {k1:.5f} 1/nm; k1*a = {k1*a:.4f} rad; k1*t = {k1*t:.4f} rad")
print(f"LONGEST DECAY LENGTH lambda1 = {lam1:.4f} nm = {lam1*1e-7:.4e} cm")
print(f"pi*lambda1 = {np.pi*lam1:.3f} nm")
print(f"tenfold decay distance = {np.log(10)*lam1:.2f} nm")
print(f"longest odd-mode length = {1/k_odd[0]:.4f} nm")
print(f"second even-mode length = {1/k2:.4f} nm")
print(f"lambda1 from transverse grid = {1/k_grid[0]:.4f} nm")
print(f"lambda1 from 2D Laplace solution = {lam_2d:.4f} nm")
print(f"equal-permittivity length = {lam_equal:.4f} nm")
print(f"vanishing-oxide length = {lam_no_oxide:.4f} nm")
print(f"trial alpha = {alpha:.6f} 1/nm^2; surface value = {s:.5f}")
print(f"trial-function lower bound = {lam_bound:.4f} nm")
print(f"midplane parabolic estimate = {lam_parabola:.4f} nm")
print(f"parabolic excess = {100*(lam_parabola/lam1-1):.2f} %")
print(f"mode 1 surface/midplane ratio = {np.cos(k1*a):.4f}")
print(f"mode 1 oxide coefficient B = {np.cos(k1*a)/np.sin(k1*t):.4f}")
print(f"mode 1 norm N = {norm(k1):.3f} nm")
print(f"amplitudes c1 = {amplitude(k1):.4f}; c2 = {amplitude(k2):.4f}")
print(f"channel length = {L:.1f} nm; L/lambda1 = {L/lam1:.3f}")
print(f"drain step = {drain_step:.2f} V")
print(f"mid-channel response, mode 1 = {1e3*drain_step*one_mode:.2f} mV")
print(f"mid-channel response, 2D = {1e3*drain_step*at(L/2):.2f} mV")
print(f"temperature = {T:.0f} K; kT = {1e3*kT:.2f} meV")
print(f"e^2 (Gaussian) = {e2:.5f} eV nm")
print(f"silicon share w of mode 1 norm = {share:.4f}")
for n in densities:
    kap = kappa_squared(n)
    lam_n = 1/screened_k(kap)
    print(f"n = {n:.0e} cm^-3: kappa^2 = {kap:.3e} nm^-2, "
          f"lambda = {lam_n:.4f} nm, change = {100*(lam_n/lam1-1):.2f} %")
lam_hot = 1/screened_k(kappa_squared(1e17, 400.0))
print(f"n = 1e17 cm^-3 at 400 K: lambda = {lam_hot:.4f} nm")
print(f"oxide 0.1 nm thicker: lambda = {lam_thick:.4f} nm")
print(f"masses: ml = {ml}, mt = {mt}, oxide = {m_ox} m_e")
print(f"conduction-band Nc = {Nc:.3e} cm^-3")
print(f"1e17 cm^-3 divided by Nc = {1e17/Nc:.2e}")
print(f"confinement, ml = {1e3*level_l:.2f} meV")
print(f"confinement, mt = {1e3*level_t:.2f} meV")
print(f"drain-end oxide field, step only = {field_step:.1f} MV/cm")
print(f"assumed extra drain-gate offset = {offset:.2f} V")
print(f"drain-end oxide field, total = {field_total:.1f} MV/cm")
print(f"oxide barrier = {barrier:.1f} eV; decay = {decay_ox:.3f} 1/nm")
print(f"rough gate transmission = {transmission:.1e}")
print(f"rough leakage at n = 1e17 cm^-3 = {leakage:.1e} A/cm^2")
print("ALL CHECKS PASSED")
```

Printed output:

```
silicon thickness = 10.0 nm; each oxide = 1.0 nm
eps_si = 11.7; eps_ox = 3.9; ratio ox/si = 0.33333
tan*tan at lambda 4.91 nm = 0.33500
tan*tan at lambda 4.92 nm = 0.33276
k1 = 0.20336 1/nm; k1*a = 1.0168 rad; k1*t = 0.2034 rad
LONGEST DECAY LENGTH lambda1 = 4.9174 nm = 4.9174e-07 cm
pi*lambda1 = 15.449 nm
tenfold decay distance = 11.32 nm
longest odd-mode length = 2.2836 nm
second even-mode length = 1.4220 nm
lambda1 from transverse grid = 4.9174 nm
lambda1 from 2D Laplace solution = 4.9195 nm
equal-permittivity length = 3.8197 nm
vanishing-oxide length = 3.1831 nm
trial alpha = 0.018182 1/nm^2; surface value = 0.54545
trial-function lower bound = 4.9135 nm
midplane parabolic estimate = 5.2440 nm
parabolic excess = 6.64 %
mode 1 surface/midplane ratio = 0.5261
mode 1 oxide coefficient B = 2.6050
mode 1 norm N = 84.965 nm
amplitudes c1 = 1.1679; c2 = -0.2205
channel length = 25.0 nm; L/lambda1 = 5.084
drain step = 0.50 V
mid-channel response, mode 1 = 45.68 mV
mid-channel response, 2D = 45.67 mV
temperature = 300 K; kT = 25.85 meV
e^2 (Gaussian) = 1.43996 eV nm
silicon share w of mode 1 norm = 0.9915
n = 1e+16 cm^-3: kappa^2 = 5.982e-04 nm^-2, lambda = 4.8825 nm, change = -0.71 %
n = 1e+17 cm^-3: kappa^2 = 5.982e-03 nm^-2, lambda = 4.5987 nm, change = -6.48 %
n = 1e+18 cm^-3: kappa^2 = 5.982e-02 nm^-2, lambda = 3.1518 nm, change = -35.90 %
n = 1e17 cm^-3 at 400 K: lambda = 4.6725 nm
oxide 0.1 nm thicker: lambda = 5.0689 nm
masses: ml = 0.92, mt = 0.19, oxide = 0.4 m_e
conduction-band Nc = 2.744e+19 cm^-3
1e17 cm^-3 divided by Nc = 3.64e-03
confinement, ml = 4.09 meV
confinement, mt = 19.79 meV
drain-end oxide field, step only = 5.0 MV/cm
assumed extra drain-gate offset = 0.40 V
drain-end oxide field, total = 9.0 MV/cm
oxide barrier = 3.1 eV; decay = 5.705 1/nm
rough gate transmission = 1.1e-05
rough leakage at n = 1e17 cm^-3 = 5.0e-01 A/cm^2
ALL CHECKS PASSED
```
